**Gap opened by deleting one edge row from an armchair graphene ribbon**

For $N$ dimer rows and nearest-neighbour hopping $t$, the program tests the gap $E_g=2t\min_p|1+2\cos[p\pi/(N+1)]|$, where $p=1,\dots,N$ labels the transverse modes. It builds Bloch matrices from atom coordinates, deletes an edge row from the 11-row ribbon, and asserts that the bands and gaps agree with the mode formulas. With $t=2.7$ eV, the output shows a gap of zero for $N=11$ and 0.914 eV for $N=10$. The program also asserts the first-order effects of small changes in edge-dimer and third-neighbour hopping. With the larger, rough values used in the example, both terms together give gaps of 0.243 eV for $N=11$ and 1.087 eV for $N=10$. A singular-value calculation tests the midgap decay constant, which is 0.870 nm$^{-1}$ for the ten-row ribbon. The printed Coulomb energies indicate the scale of the neglected interaction and are not gap corrections.

## Numerical verification

```python
# Result under test: an armchair graphene ribbon of N dimer rows has the gap
#   Eg = 2 t min_p |1 + 2 cos(p pi/(N+1))|,  p = 1..N,
# so N = 11 is gapless and deleting one edge row (N = 10) opens about 0.91 eV.
# t: nearest-neighbour hopping (eV); a: bond length (nm); k: axial wave number
# (1/nm). Bloch matrices are built from atom coordinates, not from the formula.
import numpy as np
from scipy.constants import e, epsilon_0, k as k_boltzmann, pi

t = 2.7
a = 0.142
period = 3 * a


def ribbon(rows):
    """Coordinates of the atoms in one period of the ribbon."""
    atoms = []
    for row in range(rows):
        x = 1.5 * a * (row % 2)
        y = row * np.sqrt(3) * a / 2
        atoms += [(x, y), (x + a, y)]
    return np.array(atoms)


def bloch_matrix(atoms, k, edge_extra=0.0, t3=0.0):
    """Bonds are identified by distance; k may be complex."""
    x, y = atoms.T
    dy = y[None, :] - y[:, None]
    on_edge = (np.abs(y - y.min()) < 0.01 * a) | (np.abs(y - y.max()) < 0.01 * a)
    matrix = np.zeros((len(x), len(x)), dtype=complex)
    for cell in (-1, 0, 1):
        dx = x[None, :] - x[:, None] + cell * period
        distance = np.hypot(dx, dy)
        first = np.abs(distance - a) < 0.01 * a
        third = np.abs(distance - 2 * a) < 0.01 * a
        edge_dimer = first & (np.abs(dy) < 0.01 * a) & on_edge[:, None]
        hopping = t * first + t3 * third + edge_extra * edge_dimer
        matrix -= hopping * np.exp(1j * k * dx)
    return matrix


k_grid = np.linspace(0, pi / period, 81)


def numerical_gap(atoms, edge_extra=0.0, t3=0.0):
    """Half-filled gap and the wave number of the conduction minimum."""
    bands = np.array([np.linalg.eigvalsh(bloch_matrix(atoms, k, edge_extra, t3))
                      for k in k_grid])
    half = len(atoms) // 2
    gap = bands[:, half].min() - bands[:, half - 1].max()
    return abs(gap), k_grid[np.argmin(bands[:, half])]


def mode_angles(rows):
    return np.arange(1, rows + 1) * pi / (rows + 1)


def formula_gap(rows):
    return 2 * t * np.min(np.abs(1 + 2 * np.cos(mode_angles(rows))))


# Delete one complete edge row from the actual list of atoms.
wide = ribbon(11)
y_wide = wide[:, 1]
narrow = wide[y_wide < y_wide.max() - 0.1 * a]
narrow_other_side = wide[y_wide > y_wide.min() + 0.1 * a]
assert len(wide) == 22 and len(narrow) == 20
gap_wide, k_wide = numerical_gap(wide)
gap_narrow, k_narrow = numerical_gap(narrow)
assert gap_wide < 1e-10
assert abs(gap_narrow - formula_gap(10)) < 1e-10
assert abs(numerical_gap(narrow_other_side)[0] - gap_narrow) < 1e-10
assert abs(gap_narrow - 0.91) < 0.005
assert k_wide == 0 and k_narrow == 0

# Every band, throughout the zone, against the transverse-mode formula.
for atoms in (wide, narrow):
    rows = len(atoms) // 2
    c = np.cos(mode_angles(rows))
    for k in k_grid:
        positive = np.sqrt(np.maximum(0, 1 + 4*c*np.cos(1.5*k*a) + 4*c*c))
        expected = np.sort(np.r_[-t * positive, t * positive])
        actual = np.linalg.eigvalsh(bloch_matrix(atoms, k))
        # The square root magnifies rounding errors near a band crossing.
        assert np.allclose(actual, expected, atol=2e-7)

family = {rows: numerical_gap(ribbon(rows))[0] for rows in range(8, 13)}
for rows, gap in family.items():
    assert abs(gap - formula_gap(rows)) < 1e-10
linear_gap = 2 * pi * t / (np.sqrt(3) * 11)
assert abs(linear_gap / gap_narrow - 1) < 0.03

# First-order effects of stronger edge dimers and third-neighbour hopping.
theta_wide, theta_narrow = 8 * pi / 12, 7 * pi / 11
for atoms, theta in ((wide, theta_wide), (narrow, theta_narrow)):
    rows = len(atoms) // 2
    for extra, far in ((1e-3, 0), (0, 1e-3), (1e-3, 1e-3)):
        energy = (t * (1 + 2*np.cos(theta)) + far * (1 + 2*np.cos(2*theta))
                  + 4 * (extra + far) * np.sin(theta)**2 / (rows + 1))
        # Remaining differences are second order in the small hoppings.
        assert abs(numerical_gap(atoms, extra, far)[0] - 2*abs(energy)) < 1e-5

edge_extra = 0.12 * t
t3 = 0.2
corrections = []
for label, extra, far in (("edge bonds", edge_extra, 0),
                          ("third neighbours", 0, t3),
                          ("both", edge_extra, t3)):
    corrections.append((label, numerical_gap(wide, extra, far)[0],
                        numerical_gap(narrow, extra, far)[0]))

# Midgap evanescent wave: the Bloch matrix must be singular at imaginary k.
decay = 2 / (3 * a) * np.log(1 / (2 * abs(np.cos(theta_narrow))))


def smallest_singular(q):
    return np.linalg.svd(bloch_matrix(narrow, 1j * q), compute_uv=False)[-1]


assert smallest_singular(decay) < 1e-10
assert min(smallest_singular(q) for q in np.linspace(0, 0.98*decay, 60)) > 1e-3
length = 10.0
temperature = 300.0
thermal_energy = k_boltzmann * temperature / e
tunnel_factor = np.exp(-2 * decay * length)
thermal_factor = np.exp(-gap_narrow / (2 * thermal_energy))

row_spacing = np.sqrt(3) * a / 2
width_wide, width_narrow = np.ptp(wide[:, 1]), np.ptp(narrow[:, 1])
coulomb = e / (4 * pi * epsilon_0 * width_narrow * 1e-9)
dielectric = 2.5

print(f"Nearest-neighbour hopping: {t:.3f} eV")
print(f"Bond length (rough): {a:.3f} nm")
print(f"Axial period: {period:.3f} nm")
print(f"Row spacing: {row_spacing:.4f} nm")
print(f"Width between edge rows, N=11: {width_wide:.4f} nm")
print(f"Width between edge rows, N=10: {width_narrow:.4f} nm")
for rows, modes in ((11, (7, 8, 9)), (10, (6, 7, 8))):
    for p in modes:
        c = np.cos(p * pi / (rows + 1))
        edge = abs(t * (1 + 2 * c))
        print(f"N={rows}, p={p}: cos={c:.6f}, |E(k=0)|={edge:.6f} eV")
for rows, gap in family.items():
    print(f"Diagonalized gap, N={rows}: {gap:.6f} eV")
print(f"Gap after deleting one edge row: {gap_narrow:.6f} eV")
print(f"Linear estimate, N=10: {linear_gap:.6f} eV")
print(f"Extra edge hopping (rough 12 percent): {edge_extra:.3f} eV")
print(f"Third-neighbour hopping (rough): {t3:.3f} eV")
for label, corrected_wide, corrected_narrow in corrections:
    print(f"Gap with {label}, N=11: {corrected_wide:.4f} eV")
    print(f"Gap with {label}, N=10: {corrected_narrow:.4f} eV")
print(f"Midgap decay constant, N=10: {decay:.4f} 1/nm")
print(f"Narrowed section length: {length:.1f} nm")
print(f"Tunnelling factor without prefactor: {tunnel_factor:.3e} (no unit)")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.5f} eV")
print(f"Thermal factor exp(-Eg/2kT): {thermal_factor:.3e} (no unit)")
print(f"Coulomb scale in vacuum, N=10 width: {coulomb:.3f} eV")
print(f"Effective dielectric constant (rough): {dielectric:.1f} (no unit)")
print(f"Screened Coulomb scale: {coulomb / dielectric:.3f} eV")
print("all assertions hold")
```

Output:

```
Nearest-neighbour hopping: 2.700 eV
Bond length (rough): 0.142 nm
Axial period: 0.426 nm
Row spacing: 0.1230 nm
Width between edge rows, N=11: 1.2298 nm
Width between edge rows, N=10: 1.1068 nm
N=11, p=7: cos=-0.258819, |E(k=0)|=1.302377 eV
N=11, p=8: cos=-0.500000, |E(k=0)|=0.000000 eV
N=11, p=9: cos=-0.707107, |E(k=0)|=1.118377 eV
N=10, p=6: cos=-0.142315, |E(k=0)|=1.931500 eV
N=10, p=7: cos=-0.415415, |E(k=0)|=0.456759 eV
N=10, p=8: cos=-0.654861, |E(k=0)|=0.836248 eV
Diagonalized gap, N=8: 0.000000 eV
Diagonalized gap, N=9: 0.948081 eV
Diagonalized gap, N=10: 0.913518 eV
Diagonalized gap, N=11: 0.000000 eV
Diagonalized gap, N=12: 0.735099 eV
Gap after deleting one edge row: 0.913518 eV
Linear estimate, N=10: 0.890411 eV
Extra edge hopping (rough 12 percent): 0.324 eV
Third-neighbour hopping (rough): 0.200 eV
Gap with edge bonds, N=11: 0.1547 eV
Gap with edge bonds, N=10: 1.1013 eV
Gap with third neighbours, N=11: 0.0972 eV
Gap with third neighbours, N=10: 0.9074 eV
Gap with both, N=11: 0.2430 eV
Gap with both, N=10: 1.0868 eV
Midgap decay constant, N=10: 0.8701 1/nm
Narrowed section length: 10.0 nm
Tunnelling factor without prefactor: 2.770e-08 (no unit)
Temperature: 300 K
Thermal energy: 0.02585 eV
Thermal factor exp(-Eg/2kT): 2.122e-08 (no unit)
Coulomb scale in vacuum, N=10 width: 1.301 eV
Effective dielectric constant (rough): 2.5 (no unit)
Screened Coulomb scale: 0.520 eV
all assertions hold
```
